# Proton-size correction to the 1S hyperfine splitting of muonic hydrogen: test program

```python
# Zemach term in the 1S hyperfine splitting of muonic hydrogen.
# Result under test (nonrelativistic, static proton, reduced mass m_r):
#   splitting / point-proton splitting = R = 1 - 2 r_Z / a + O((r/a)^2 ln),
#   a = hbar/(alpha m_r c), r_Z = int int rho_E(s) rho_M(r) |r - s|,
#   E_F = 8 alpha^4 m_r^3 mu_p / (3 m M); a 1% r_Z needs dE/E_F = 0.01 * 2 r_Z / a.
# rho_E, rho_M: unit-normalized charge and magnetization densities, p(s) = 4 pi s^2 rho(s);
# exponential model rho = L^3 exp(-L r)/(8 pi), form factor (1+q^2/L^2)^-2, rms sqrt(12)/L.
# chi(r) = int rho_E(s)|r - s| d^3s.  The radial solver uses units a = 1, alpha^2 m_r c^2 = 1.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import gammainc

val = sc.value
alpha = sc.alpha
hbarc = sc.hbar * sc.c / sc.e * 1e9          # MeV fm
m_mu = val('muon mass energy equivalent in MeV')
m_p = val('proton mass energy equivalent in MeV')
m_e = val('electron mass energy equivalent in MeV')
mu_p = val('proton mag. mom. to nuclear magneton ratio')
a_mu = val('muon mag. mom. anomaly')
r_p = val('proton rms charge radius') * 1e15  # fm
m_r = m_mu * m_p / (m_mu + m_p)
a = hbarc / (alpha * m_r)
E_F = 8 * alpha**4 * m_r**3 * mu_p / (3 * m_mu * m_p) * 1e9   # meV

# Fermi energy: diagonalize the SI contact Hamiltonian built from Pauli matrices
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
kg_mu, kg_p = val('muon mass'), sc.m_p
a_si = sc.hbar / (alpha * sc.c * kg_mu * kg_p / (kg_mu + kg_p))
H = -(2 * sc.mu_0 / 3) * val('muon mag. mom.') * val('proton mag. mom.') \
    / (np.pi * a_si**3) * sum(np.kron(s, s) for s in pauli) / sc.e * 1e3
lev = np.linalg.eigvalsh(H)
assert abs(lev[3] - lev[1]) < 1e-9 and lev[1] > lev[0]      # triplet above singlet
assert abs((lev[3] - lev[0]) / (E_F * (1 + a_mu)) - 1) < 1e-7

# Sphere average of B_z = (curl A)_z equals (2/3) rho (mu0 = mu = L = 1); zero for a point dipole
xg, wg = np.polynomial.legendre.leggauss(200)
def mean_Bz(r, Q, h=1e-4):
    f = lambda x, y, z: Q(np.sqrt(x*x + y*y + z*z)) / (4*np.pi*(x*x + y*y + z*z)**1.5)
    x, z = r * np.sqrt(1 - xg**2), r * xg
    dxAy = ((x + h) * f(x + h, 0, z) - (x - h) * f(x - h, 0, z)) / (2 * h)
    dyAx = (-h * f(x, h, z) - h * f(x, -h, z)) / (2 * h)
    return 0.5 * np.sum(wg * (dxAy - dyAx))
for r in (0.5, 2.0):
    assert abs(mean_Bz(r, lambda t: gammainc(3, t)) / (np.exp(-r) / (12*np.pi)) - 1) < 1e-6
    assert abs(mean_Bz(r, lambda t: 1.0 + 0*t)) * 4*np.pi * r**3 < 1e-6

# Angular average of |r - s|
for r, s in ((1.0, 0.4), (0.3, 2.0)):
    num = 0.5 * np.sum(wg * np.sqrt(r*r + s*s - 2*r*s*xg))
    assert abs(num - (max(r, s) + min(r, s)**2 / (3*max(r, s)))) < 1e-12

def gl(f, lo, hi):
    return 0.5 * (hi - lo) * np.sum(wg * f(0.5*(hi - lo)*xg + 0.5*(hi + lo)))
def chi(r, p, R):
    return gl(lambda s: p(s)*(r + s*s/(3*r)), 0, r) + gl(lambda s: p(s)*(s + r*r/(3*s)), r, R)
def zemach_pos(pE, pM, R):
    return gl(lambda rr: pM(rr) * np.array([chi(r, pE, R) for r in rr]), 0, R)
def zemach_mom(LE, LM):
    f = lambda q: -np.expm1(-2*np.log1p(q*q/LE**2) - 2*np.log1p(q*q/LM**2)) / q**2
    return 4/np.pi * (quad(f, 0, 20, epsabs=1e-12, epsrel=1e-12)[0]
                      + quad(f, 20, np.inf, epsabs=1e-12, epsrel=1e-12)[0])
p_exp = lambda L: (lambda s: 0.5 * L**3 * s*s * np.exp(-L*s))
V_exp = lambda r, L: -(-np.expm1(-L*r) - 0.5*L*r*np.exp(-L*r)) / r

L = np.sqrt(12) / r_p
rZ = 35 / (8 * L)
assert abs(gl(lambda s: p_exp(L)(s)*s*s, 0, 60/L) / r_p**2 - 1) < 1e-10
assert abs(zemach_pos(p_exp(L), p_exp(L), 60/L) / rZ - 1) < 1e-8
assert abs(zemach_mom(L, L) / rZ - 1) < 1e-8
rZ_uneq = zemach_mom(L, 2*L)
assert abs(zemach_pos(p_exp(L), p_exp(2*L), 60/L) / rZ_uneq - 1) < 1e-8
p_gauss = lambda s: 4*np.pi*s*s*(1.5/(np.pi*r_p**2))**1.5 * np.exp(-1.5*s*s/r_p**2)
R_ball = np.sqrt(5/3) * r_p
p_ball = lambda s: 3*s*s / R_ball**3
rZ_gauss, rZ_ball = np.sqrt(16/(3*np.pi)) * r_p, 36/35 * R_ball
assert abs(zemach_pos(p_gauss, p_gauss, 8*r_p) / rZ_gauss - 1) < 1e-8
assert abs(zemach_pos(p_ball, p_ball, R_ball) / rZ_ball - 1) < 1e-8
assert max(rZ, rZ_gauss, rZ_ball) < np.sqrt(2) * r_p
# Potential by quadrature, Laplacian of chi by differences, and the tail of chi
for r in (0.3, 1.5):
    Vq = -gl(p_exp(L), 0, r)/r - gl(lambda s: p_exp(L)(s)/s, r, 60/L)
    assert abs(Vq / V_exp(r, L) - 1) < 1e-10
    h = 1e-3
    g = lambda t: t * chi(t, p_exp(L), 60/L)
    assert abs((g(r+h) - 2*g(r) + g(r-h)) / (h*h*r) / (-2*Vq) - 1) < 1e-4
assert abs(chi(9.0, p_exp(L), 60/L) - (9.0 + r_p**2/27)) < 1e-9

def solve_1s(lamE, lamM, E=-0.5):
    """Shooting for u = r psi. Returns E, R (extended moment), R (point moment), psi/psi0(0)."""
    V = (lambda r: -1/r) if lamE is None else (lambda r: V_exp(r, lamE))
    cusp, r0 = (1.0 if lamE is None else 0.0), 1e-8
    for _ in range(12):
        out = solve_ivp(lambda r, y: [y[1], 2*(V(r) - E)*y[0], y[0]**2, np.exp(-lamM*r)*y[0]**2],
                        (r0, 1.0), [r0 - cusp*r0**2, 1 - 2*cusp*r0, r0**3/3, r0**3/3],
                        method='DOP853', rtol=1e-12, atol=1e-40, dense_output=True)
        inn = solve_ivp(lambda r, y: [y[1], 2*(V(r) - E)*y[0], -y[0]**2],
                        (30.0, 1.0), [1.0, -1.0, 0.5], method='DOP853', rtol=1e-12, atol=1e-40)
        uo, duo, No, M = out.y[:, -1]
        ui, dui, Ni = inn.y[:, -1]
        k = uo / ui
        N = No + k*k*Ni
        dE = 0.5 * uo * (duo - k*dui) / N
        E += dE
        if abs(dE) < 1e-10:
            return E, lamM**3/8 * M/N, 1/(4*N), (lambda r: out.sol(r)[0] / (2*r*np.sqrt(N)))
    raise AssertionError('shooting did not converge')

lam = L * a
dZ = -2 * rZ / a
Ept, Rpt, R0pt, _ = solve_1s(None, lam, E=-0.49)
assert abs(Ept + 0.5) < 1e-9 and abs(R0pt - 1) < 1e-8
assert abs(Rpt - (1 + 2/lam)**-3) < 1e-8
E1, R1, R01, psi = solve_1s(lam, lam)
# tolerances of 1-3 % below allow for the neglected relative order (r/a) ln(r/a)
assert abs((E1 + 0.5) / (2/3 * (r_p/a)**2) - 1) < 0.02
for x in (1.0, 3.0, 10.0):
    assert abs((1 - psi(x/lam)) / (chi(x/L, p_exp(L), 60/L)/a) - 1) < 0.03
assert abs((R1 - 1)/dZ - 1) < 0.015
assert abs((R01 - 1)/(-6/lam) - 1) < 0.025
assert abs((R1 - 1)/((Rpt - 1) + (R01 - 1)) - 1) > 0.2      # the two smearings do not add
for lE, lM in ((lam, 2*lam), (2*lam, lam)):
    assert abs((solve_1s(lE, lM)[1] - 1)/(-2*rZ_uneq/a) - 1) < 0.02
rem = {k: solve_1s(k*lam, k*lam)[1] - 1 - dZ/k for k in (2, 4)}
assert abs(rem[4]/(dZ/4)) < 0.5 * abs((R1 - 1 - dZ)/dZ)
log_coef = (rem[2]*4 - rem[4]*16) / (r_p/a)**2 / np.log(2)
assert abs(log_coef/(4/3) - 1) < 0.05
need = 0.01 * abs(dZ)
resp = solve_1s(lam/1.01, lam/1.01)[1] - R1
assert abs(resp/(-need) - 1) < 0.025
s_th1, s_th2 = 50e-6, 100e-6
s_exp = np.sqrt(need**2 - s_th1**2)
rng = np.random.default_rng(1)
E_meas = E_F * (1 + dZ + s_exp*rng.standard_normal(400000))
r_est = -(E_meas/E_F - 1 - s_th1*rng.standard_normal(400000)) * a/2
assert abs(r_est.std()/rZ/0.01 - 1) < 0.01

nu = E_F*1e-3*sc.e/sc.h
wl = sc.c/nu
mr_H = m_e*m_p/(m_e + m_p)
def show(label, x, unit, fmt='.5g'):
    print(f'{label}: {x:{fmt}} {unit}'.rstrip())
show('1/alpha', 1/alpha, '', '.8g')
show('hbar c', hbarc, 'MeV fm', '.8g')
show('muon mass', m_mu, 'MeV', '.8g')
show('proton mass', m_p, 'MeV', '.8g')
show('m/M', m_mu/m_p, '', '.4g')
show('reduced mass', m_r, 'MeV', '.7g')
show('proton moment', mu_p, 'mu_N', '.7g')
show('Bohr radius a', a, 'fm', '.6g')
show('E_F', E_F, 'meV', '.6g')
show('E_F frequency', nu/1e12, 'THz')
show('E_F wavelength', wl*1e6, 'um')
show('a_mu', a_mu*1e6, 'ppm')
show('E_F(1+a_mu)', E_F*(1 + a_mu), 'meV', '.6g')
show('rel. uncertainty of muon mass', sc.precision('muon mass energy equivalent in MeV')*1e6, 'ppm', '.2g')
show('2/a', 200/a, '% per fm')
show('2 E_F/a', 2*E_F/a, 'meV per fm')
show('rms radius r_E = r_M', r_p, 'fm')
show('Lambda', L, '1/fm')
show('Lambda a', lam, '')
show('uniform ball radius', R_ball, 'fm')
show('bound sqrt(2) r', np.sqrt(2)*r_p, 'fm')
for name, z in (('exponential', rZ), ('Gaussian', rZ_gauss), ('ball', rZ_ball)):
    print(f'{name}: r_Z = {z:.4f} fm, r_Z/r = {z/r_p:.4f}, Delta_Z = {-200*z/a:.4f} %')
show('r_Z for Lambda_M = 2 Lambda', rZ_uneq, 'fm')
show('mean radius 3/Lambda', 3/L, 'fm')
show('r_Z/a', rZ/a, '', '.4g')
show('Zemach shift E_F Delta_Z', E_F*dZ, 'meV')
show('numerical R-1, both extended', (R1 - 1)*100, '%')
show('numerical R-1, point charge', (Rpt - 1)*100, '%')
show('numerical R-1, point moment', (R01 - 1)*100, '%')
show('first order -6/(Lambda a)', -600/lam, '%')
show('remainder R-1-Delta_Z', (R1 - 1 - dZ)*1e6, 'ppm', '.3g')
show('remainder / Delta_Z', (R1 - 1 - dZ)/dZ*100, '%', '.3g')
show('(r_E/a)^2', (r_p/a)**2*1e6, 'ppm', '.4g')
show('(4/3)(r_E/a)^2 ln(r_E/a)', 4/3*(r_p/a)**2*np.log(r_p/a)*1e6, 'ppm', '.3g')
show('numerical log coefficient', log_coef, '', '.4g')
show('needed for 1% r_Z', need*1e6, 'ppm', '.3g')
show('needed for 1% r_Z', need*E_F*1e3, 'ueV', '.3g')
show('needed for 1% r_Z', need*nu/1e9, 'GHz', '.3g')
show('needed for 1% r_Z', need*wl*1e9, 'nm', '.3g')
show('numerical change of R for +1% size', resp*1e6, 'ppm', '.3g')
show(f'allowed exp. error if theory {s_th1*1e6:.0f} ppm', s_exp*1e6, 'ppm', '.3g')
show(f'best r_Z if theory {s_th1*1e6:.0f} ppm', s_th1/abs(dZ)*100, '%', '.3g')
show(f'best r_Z if theory {s_th2*1e6:.0f} ppm', s_th2/abs(dZ)*100, '%', '.3g')
show('alpha/pi', alpha/np.pi*1e6, 'ppm', '.4g')
show('hydrogen Delta_Z', -2*alpha*mr_H*rZ/hbarc*1e6, 'ppm', '.3g')
show('hydrogen need for 1% r_Z', 0.02*alpha*mr_H*rZ/hbarc*1e6, 'ppm', '.3g')
show('reduced-mass ratio muH/H', m_r/mr_H, '', '.4g')
print('tests ok')
```

Output:

```
1/alpha: 137.036
hbar c: 197.32698 MeV fm
muon mass: 105.65838 MeV
proton mass: 938.27209 MeV
m/M: 0.1126
reduced mass: 94.96447 MeV
proton moment: 2.792847 mu_N
Bohr radius a: 284.748 fm
E_F: 182.443 meV
E_F frequency: 44.115 THz
E_F wavelength: 6.7958 um
a_mu: 1165.9 ppm
E_F(1+a_mu): 182.656 meV
rel. uncertainty of muon mass: 0.022 ppm
2/a: 0.70238 % per fm
2 E_F/a: 1.2814 meV per fm
rms radius r_E = r_M: 0.84075 fm
Lambda: 4.1203 1/fm
Lambda a: 1173.2
uniform ball radius: 1.0854 fm
bound sqrt(2) r: 1.189 fm
exponential: r_Z = 1.0618 fm, r_Z/r = 1.2630, Delta_Z = -0.7458 %
Gaussian: r_Z = 1.0954 fm, r_Z/r = 1.3029, Delta_Z = -0.7694 %
ball: r_Z = 1.1164 fm, r_Z/r = 1.3279, Delta_Z = -0.7841 %
r_Z for Lambda_M = 2 Lambda: 0.83148 fm
mean radius 3/Lambda: 0.72811 fm
r_Z/a: 0.003729
Zemach shift E_F Delta_Z: -1.3607 meV
numerical R-1, both extended: -0.74995 %
numerical R-1, point charge: -0.50967 %
numerical R-1, point moment: -0.51746 %
first order -6/(Lambda a): -0.51141 %
remainder R-1-Delta_Z: -41.4 ppm
remainder / Delta_Z: 0.555 %
(r_E/a)^2: 8.718 ppm
(4/3)(r_E/a)^2 ln(r_E/a): -67.7 ppm
numerical log coefficient: 1.371
needed for 1% r_Z: 74.6 ppm
needed for 1% r_Z: 13.6 ueV
needed for 1% r_Z: 3.29 GHz
needed for 1% r_Z: 0.507 nm
numerical change of R for +1% size: -75.3 ppm
allowed exp. error if theory 50 ppm: 55.3 ppm
best r_Z if theory 50 ppm: 0.67 %
best r_Z if theory 100 ppm: 1.34 %
alpha/pi: 2323 ppm
hydrogen Delta_Z: -40.1 ppm
hydrogen need for 1% r_Z: 0.401 ppm
reduced-mass ratio muH/H: 185.9
tests ok
```
